# Harmonic epitaxial softening ratio of a cubic crystal: verification in Python

```python
"""
Epitaxial softening ratio of a cubic crystal in linear elasticity.

Result under test:
    q(n) = U_film / U_hydrostatic = 1 - B n.Gamma(n)^-1.n ,
    which for n = [001] is 1 - B/C11.
U_film: energy density with in-plane strain eps imposed and all out-of-plane
strains relaxed.  U_hydrostatic: energy density for the strain eps*identity.
n: unit film normal in cubic axes.  B = (C11 + 2 C12)/3: bulk modulus.
Gamma_ik = C_ijkl n_j n_l: acoustic (Christoffel) matrix.
Delta = C44 - (C11 - C12)/2: elastic anisotropy.
Elastic constants are in GPa; the Morse lattice uses its own reduced units.
"""
import numpy as np
from scipy.optimize import brentq, fsolve

rng = np.random.default_rng(7)
I3 = np.eye(3)


def unit(v):
    v = np.asarray(v, float)
    return v / np.linalg.norm(v)


def stiffness_tensor(c11, c12, c44):
    C = np.zeros((3, 3, 3, 3))
    for i in range(3):
        C[i, i, i, i] = c11
        for j in range(3):
            if i != j:
                C[i, i, j, j] = c12
                C[i, j, i, j] = C[i, j, j, i] = c44
    return C


def bilinear(C, e, f):
    return np.einsum('ij,ijkl,kl', e, C, f)


def relaxed_film(consts, n, eps):
    """Minimise the tensor energy over the three out-of-plane strains."""
    C = stiffness_tensor(*consts)
    n = unit(n)
    t1 = unit(np.cross(n, I3[np.argmin(abs(n))]))
    t2 = np.cross(n, t1)
    base = eps * (np.outer(t1, t1) + np.outer(t2, t2))
    modes = [np.outer(t, n) + np.outer(n, t) for t in (t1, t2)]
    modes.append(np.outer(n, n))
    K = np.array([[bilinear(C, a, b) for b in modes] for a in modes])
    g = np.array([bilinear(C, a, base) for a in modes])
    x = -np.linalg.solve(K, g)
    strain = base + sum(xi * m for xi, m in zip(x, modes))
    stress = np.einsum('ijkl,kl', C, strain)
    return 0.5 * bilinear(C, strain, strain), strain, stress


def hydrostatic_energy(consts, eps):
    C = stiffness_tensor(*consts)
    return 0.5 * bilinear(C, eps * I3, eps * I3)


def q_direct(consts, n, eps=0.01):
    return relaxed_film(consts, n, eps)[0] / hydrostatic_energy(consts, eps)


def bulk(consts):
    return (consts[0] + 2 * consts[1]) / 3


def anisotropy(consts):
    return consts[2] - (consts[0] - consts[1]) / 2


def gamma_matrix(consts, n):
    c11, c12, c44 = consts
    return (c44 * I3 + (c12 + c44) * np.outer(n, n)
            + (c11 - c12 - 2 * c44) * np.diag(n**2))


def q_formula(consts, n):
    n = unit(n)
    return 1 - bulk(consts) * n @ np.linalg.solve(gamma_matrix(consts, n), n)


def q_axial(consts, n):
    """Relaxation along the normal only."""
    x = unit(n)**2
    pairs = x[0] * x[1] + x[1] * x[2] + x[2] * x[0]
    return 1 - bulk(consts) / (consts[0] + 4 * anisotropy(consts) * pairs)


def random_crystal():
    b, d, c44 = rng.uniform([30, 10, 10], [200, 150, 150])
    return (b + 2 * d / 3, b - d / 3, c44)


# ---- general formula, bounds and extremal planes on random stable crystals
worst = 0.0
count_pos = count_neg = 0
for _ in range(60):
    cs = random_crystal()
    c11, c12, c44 = cs
    B, Delta = bulk(cs), anisotropy(cs)
    H = c11 - c12 - 2 * c44
    assert np.isclose(hydrostatic_energy(cs, 0.01), 4.5 * B * 1e-4)
    q001, q111 = q_direct(cs, [0, 0, 1]), q_direct(cs, [1, 1, 1])
    assert abs(q001 - (1 - B / c11)) < 1e-11
    assert abs(q001 - 2 * (c11 - c12) / (3 * c11)) < 1e-11
    for plane in ([0, 0, 1], [1, 1, 0], [1, 1, 1]):
        assert abs(q_direct(cs, plane) - q_axial(cs, plane)) < 1e-11
    for _ in range(25):
        n = unit(rng.normal(size=3))
        qd = q_direct(cs, n)
        worst = max(worst, abs(qd - q_formula(cs, n)))
        assert 0 < qd < 1
        # axial-only relaxation as a constrained minimum of the tensor energy
        C = stiffness_tensor(*cs)
        nn = np.outer(n, n)
        u0, lin, quad = (bilinear(C, I3, I3), bilinear(C, I3, nn),
                         bilinear(C, nn, nn))
        assert abs((u0 - lin**2 / quad) / u0 - q_axial(cs, n)) < 1e-11
        assert qd <= q_axial(cs, n) + 1e-11
        # extremal planes
        low, high = (q001, q111) if Delta >= 0 else (q111, q001)
        assert low - 1e-11 <= qd <= high + 1e-11
        # pair-sum identity behind the extremal property of (001)
        v = rng.normal(size=3)
        G = np.einsum('ijkl,j,l->ik', C, n, n)
        left = v @ G @ v - c11 * (n @ v)**2
        right = sum(c44 * (n[i]**2 * v[j]**2 + n[j]**2 * v[i]**2)
                    - 2 * (c11 - c12 - c44) * n[i] * n[j] * v[i] * v[j]
                    for i, j in ((0, 1), (0, 2), (1, 2)))
        assert abs(left - right) < 1e-9 * (1 + c11 * (v @ v))
        if Delta < 0:
            S = np.sum(n**2 / (c44 + H * n**2))
            assert abs(qd - (1 - B / (c12 + c44 + 1 / S))) < 1e-11
    count_pos += Delta >= 0
    count_neg += Delta < 0
assert worst < 1e-11
assert count_pos > 5 and count_neg > 5

# ---- isotropic limit
nu, shear = 0.3, 40.0
lam = 2 * shear * nu / (1 - 2 * nu)
iso = (lam + 2 * shear, lam, shear)
q_iso = q_direct(iso, [1, 2, 3])
assert abs(q_iso - 2 * (1 - 2 * nu) / (3 * (1 - nu))) < 1e-11

# ---- fcc lattice with Morse pairs (depth 1, pair minimum at distance 1)
alpha = 5.0
grid = np.arange(-6, 7)
pts = np.array(np.meshgrid(grid, grid, grid)).reshape(3, -1).T
pts = pts[(pts.sum(axis=1) % 2 == 0)] / 2.0
dist = np.linalg.norm(pts, axis=1)
pts = pts[(dist > 0) & (dist < 3.01)]


def morse(r):
    x = np.exp(-alpha * (r - 1))
    return x * x - 2 * x


def morse_d1(r):
    x = np.exp(-alpha * (r - 1))
    return -2 * alpha * (x * x - x)


def morse_d2(r):
    x = np.exp(-alpha * (r - 1))
    return 2 * alpha**2 * (2 * x * x - x)


def virial(a):
    r = a * np.linalg.norm(pts, axis=1)
    return np.sum(morse_d1(r) * r)


a0 = brentq(virial, 1.0, 1.6, xtol=1e-15, rtol=1e-14)
R = a0 * pts
r0 = np.linalg.norm(R, axis=1)
weight = (morse_d2(r0) - morse_d1(r0) / r0) / r0**2
volume = a0**3 / 4
m11 = np.sum(weight * R[:, 0]**4) / (2 * volume)
m12 = np.sum(weight * R[:, 0]**2 * R[:, 1]**2) / (2 * volume)
morse_consts = (m11, m12, m12)
assert m11 > m12 > 0


def lattice_energy(F):
    return 0.5 * np.sum(morse(np.linalg.norm(R @ F.T, axis=1)))


E0 = lattice_energy(I3)


def q_lattice(n, eps):
    """Ratio of true lattice energies at finite misfit eps."""
    n = unit(n)
    height = R @ n

    def force(b):
        d = R @ ((1 + eps) * I3 + np.outer(b, n)).T
        r = np.linalg.norm(d, axis=1)
        return 0.5 * (morse_d1(r) / r * height) @ d

    b = fsolve(force, -1.5 * eps * n, xtol=1e-12)
    assert np.max(abs(force(b))) < 1e-8
    film = lattice_energy((1 + eps) * I3 + np.outer(b, n)) - E0
    return film / (lattice_energy((1 + eps) * I3) - E0)


lattice_rows = []
for plane in ([0, 0, 1], [1, 1, 1], [2, 0, 1]):
    h = 5e-4
    limit = 0.5 * (q_lattice(plane, h) + q_lattice(plane, -h))
    predicted = q_formula(morse_consts, plane)
    assert abs(limit - predicted) < 2e-4   # remainder is of order h**2
    lattice_rows.append((plane, limit, predicted))
slopes = [(q_lattice([0, 0, 1], h) - q_lattice([0, 0, 1], -h)) / (2 * h)
          for h in (1e-3, 2e-3)]
assert abs(slopes[0] - slopes[1]) < 0.02 * max(1, abs(slopes[0]))

# ---- worked example
crystals = {'P': (120., 60., 50.), 'Q': (120., 60., 20.),
            'R': (160., 120., 80.)}
planes = ([0, 0, 1], [1, 1, 0], [1, 1, 1], [1, 1, 3], [2, 0, 1])
for name, cs in crystals.items():
    print(f"{name}: C11, C12, C44 = {cs[0]:.0f}, {cs[1]:.0f}, {cs[2]:.0f} GPa;"
          f" B = {bulk(cs):.3f} GPa; Delta = {anisotropy(cs):.1f} GPa")

eps = 0.01
P = crystals['P']
U, strain, stress = relaxed_film(P, [0, 0, 1], eps)
Uh = hydrostatic_energy(P, eps)
M = stress[0, 0] / eps
assert np.max(abs(stress[2])) < 1e-12
assert np.isclose(strain[2, 2], -2 * P[1] / P[0] * eps)
assert np.isclose(M, P[0] + P[1] - 2 * P[1]**2 / P[0])
assert np.isclose(U, M * eps**2) and np.isclose(M, 4.5 * bulk(P) * U / Uh)
print(f"P on (001): in-plane strain = {eps:.3f}")
print(f"  normal strain = {strain[2, 2]:.4f}")
print(f"  hydrostatic stress before relaxation = {3*bulk(P)*eps:.3f} GPa")
print(f"  in-plane stress after relaxation = {stress[0, 0]:.3f} GPa")
print(f"  biaxial modulus M = {M:.2f} GPa")
print(f"  hydrostatic energy density = {Uh*1e3:.3f} MJ/m^3")
print(f"  energy density released = {(Uh - U)*1e3:.3f} MJ/m^3")
print(f"  film energy density = {U*1e3:.3f} MJ/m^3")
print(f"  q = {U/Uh:.5f};  1 - B/C11 = {1 - bulk(P)/P[0]:.5f}")

print("softening ratio q: full relaxation / axial relaxation only")
for name, cs in crystals.items():
    for plane in planes:
        label = ''.join(map(str, plane))
        print(f"  {name} ({label}): {q_direct(cs, plane):.5f}"
              f" / {q_axial(cs, plane):.5f}")

Rc = crystals['R']
n = unit([2, 0, 1])
strain_R = relaxed_film(Rc, n, eps)[1]
normal_R = n @ strain_R @ n
shear_R = np.linalg.norm(strain_R @ n - normal_R * n)
assert shear_R > 1e-4
print(f"R on (201), in-plane strain {eps:.3f}: normal strain = {normal_R:.5f},"
      f" tensor shear = {shear_R:.5f}")
print(f"isotropic crystal, Poisson ratio {nu:.1f}: q = {q_iso:.5f}")

print(f"Morse fcc lattice: alpha*r0 = {alpha:.1f}, a/r0 = {a0:.5f},"
      f" neighbours = {len(R)}")
print(f"  C11, C12 = C44: {m11:.3f}, {m12:.3f} (well depth / r0^3)")
for plane, limit, predicted in lattice_rows:
    label = ''.join(map(str, plane))
    print(f"  ({label}): q from lattice energy = {limit:.5f},"
          f" from formula = {predicted:.5f}")
for e in (-0.02, -0.01, 0.01, 0.02):
    print(f"  (001) at misfit {e:+.2f}: q = {q_lattice([0, 0, 1], e):.5f}")
print(f"  (001) slope dq/d(misfit) at zero = {slopes[0]:.3f}")
print(f"largest deviation, formula vs direct minimum = {worst:.1e}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
P: C11, C12, C44 = 120, 60, 50 GPa; B = 80.000 GPa; Delta = 20.0 GPa
Q: C11, C12, C44 = 120, 60, 20 GPa; B = 80.000 GPa; Delta = -10.0 GPa
R: C11, C12, C44 = 160, 120, 80 GPa; B = 133.333 GPa; Delta = 60.0 GPa
P on (001): in-plane strain = 0.010
  normal strain = -0.0100
  hydrostatic stress before relaxation = 2.400 GPa
  in-plane stress after relaxation = 1.200 GPa
  biaxial modulus M = 120.00 GPa
  hydrostatic energy density = 36.000 MJ/m^3
  energy density released = 24.000 MJ/m^3
  film energy density = 12.000 MJ/m^3
  q = 0.33333;  1 - B/C11 = 0.33333
softening ratio q: full relaxation / axial relaxation only
  P (001): 0.33333 / 0.33333
  P (110): 0.42857 / 0.42857
  P (111): 0.45455 / 0.45455
  P (113): 0.38222 / 0.39651
  P (201): 0.38614 / 0.39759
  Q (001): 0.33333 / 0.33333
  Q (110): 0.27273 / 0.27273
  Q (111): 0.25000 / 0.25000
  Q (113): 0.28846 / 0.29651
  Q (201): 0.29032 / 0.29577
  R (001): 0.16667 / 0.16667
  R (110): 0.39394 / 0.39394
  R (111): 0.44444 / 0.44444
  R (113): 0.24413 / 0.32553
  R (201): 0.25287 / 0.32796
R on (201), in-plane strain 0.010: normal strain = -0.01241, tensor shear = 0.00776
isotropic crystal, Poisson ratio 0.3: q = 0.38095
Morse fcc lattice: alpha*r0 = 5.0, a/r0 = 1.35932, neighbours = 458
  C11, C12 = C44: 86.574, 54.601 (well depth / r0^3)
  (001): q from lattice energy = 0.24621, from formula = 0.24621
  (111): q from lattice energy = 0.52732, from formula = 0.52732
  (201): q from lattice energy = 0.34606, from formula = 0.34606
  (001) at misfit -0.02: q = 0.25966
  (001) at misfit -0.01: q = 0.25321
  (001) at misfit +0.01: q = 0.23858
  (001) at misfit +0.02: q = 0.23027
  (001) slope dq/d(misfit) at zero = -0.730
largest deviation, formula vs direct minimum = 1.4e-15
ALL CHECKS PASSED
```
